# Conservative Implicit Simulation of Interstitial Clusters in Transient Enhanced Diffusion

## Definitions and conventions

Let \(x\) be depth below a silicon surface, with \(0<x<L\). Let \(I(x,t)\) be the concentration of free self-interstitials and \(C(x,t)\) the concentration of interstitials held in clusters. Both count atoms per volume, so \(C\) is not the number density of clusters. The model is

\[
I_t=D I_{xx}-R,\qquad C_t=R,\qquad R=k_cIC-k_eC .
\]

The rate \(R\) is positive when clusters capture more atoms than they emit. The capture coefficient is \(k_c=4\pi aD\), with capture radius \(a\). Exchange stops at \(I=I_{ss}=k_e/k_c\), the free concentration in balance with clusters. The lower value \(I^*\) is the equilibrium concentration without clusters. All coefficients are constant.

The boundary conditions are

\[
D I_x(0)=k_s[I(0)-I^*],\qquad I_x(L)=0 .
\]

Excess interstitials thus leave through the surface, and none cross \(x=L\). The length \(\ell=D/k_s\) measures the surface resistance: \(\ell=0\) is a perfect sink, \(\ell\to\infty\) a reflecting surface.

Define the doses \(Q_I=\int_0^L I\,dx\) and \(Q_C=\int_0^L C\,dx\). Adding the two equations cancels \(R\), and integrating over depth gives

\[
\frac{d}{dt}(Q_I+Q_C)=D I_x(L)-D I_x(0)=-k_s[I(0)-I^*].
\]

With \(S(t)=\int_0^t k_s[I(0,t')-I^*]\,dt'\), the net surface loss, the ledger is

\[
Q_I(t)+Q_C(t)+S(t)=Q_I(0)+Q_C(0).
\]

## Two cells by hand

Take two cells of unit width in dimensionless units. Let the time step, \(k_c\), \(k_e\), the conductance between the cells and the conductance to the surface all equal one, and let \(I^*=0\). Initially \(I_1=I_2=C_1=C_2=1\), so the total dose is 4.

Backward Euler evaluates every flux and rate at the new time. With \(R_i=(I_i-1)C_i\), the equations to be solved are

\[
\begin{aligned}
F_1&=I_1-1+I_1+(I_1-I_2)+R_1=0,\\
F_2&=I_2-1+(I_2-I_1)+R_2=0,\\
G_i&=C_i-1-R_i=0 .
\end{aligned}
\]

In \(F_1\), the second \(I_1\) is the surface flux and the bracket is the flux into cell 2.

Start Newton's method from the old state. There \(R_i=0\), so \(F_1=1\) and \(F_2=G_1=G_2=0\). A small change gives \(\delta R_i=C_i\,\delta I_i+(I_i-1)\,\delta C_i=\delta I_i\). The linearized cluster equation \(\delta C_i-\delta R_i=0\) then says \(\delta C_i=\delta I_i\). The free equations become

\[
4\,\delta I_1-\delta I_2=-1,\qquad -\delta I_1+3\,\delta I_2=0 .
\]

The second gives \(\delta I_1=3\,\delta I_2\). The first is then \(11\,\delta I_2=-1\), so \(\delta I_2=-1/11\) and \(\delta I_1=-3/11\). Hence

\[
I_1=C_1=\tfrac{8}{11},\qquad I_2=C_2=\tfrac{10}{11}.
\]

The free dose is \(18/11\), the clustered dose is \(18/11\), and the loss in unit time is \(I_1=8/11\). Their sum is \(44/11=4\), so the ledger closes.

The equations are nevertheless unsolved. In cell 1,

\[
G_1=-\tfrac{3}{11}-\left(-\tfrac{3}{11}\right)\tfrac{8}{11}=-\tfrac{9}{121},
\]
\[
F_1=-\tfrac{3}{11}+\tfrac{8}{11}-\tfrac{2}{11}-\tfrac{24}{121}=\tfrac{9}{121}.
\]

The two errors cancel in the total. A closed ledger therefore shows correct bookkeeping, not a correct solution.

The loss must also use the same flux as the equations. The old-time flux, which equals 1, would give \(36/11+1=47/11\), an excess of \(3/11\).

## The general scheme

Let cell \(i\) have width \(h_i\) and centre \(x_i\), for \(i=1,\dots,n\). The flux from cell \(i\) to cell \(i+1\) is

\[
J_{i+1/2}=D\,\frac{I_i-I_{i+1}}{x_{i+1}-x_i}.
\]

At the surface, the unknown wall value \(I_s\) must carry one outward flux \(J_s\) through both the half cell and the surface reaction:

\[
J_s=\frac{D(I_1-I_s)}{h_1/2}=k_s(I_s-I^*).
\]

Thus \(I_1-I_s=J_sh_1/(2D)\) and \(I_s-I^*=J_s/k_s\). Adding these eliminates \(I_s\):

\[
J_s=\frac{I_1-I^*}{1/k_s+h_1/(2D)}=\frac{D(I_1-I^*)}{\ell+h_1/2}.
\]

Let \(A_i=J_{i+1/2}-J_{i-1/2}\) be the net outflow of cell \(i\), with \(J_{1/2}=-J_s\) because \(J_s\) points toward the surface, and \(J_{n+1/2}=0\). The residuals are

\[
\begin{aligned}
F_i&=h_i(I_i-I_i^{old})+\Delta t\,A_i+h_i\Delta t\,R_i,\\
G_i&=C_i-C_i^{old}-\Delta t\,R_i .
\end{aligned}
\]

Set \(g_i=k_cI_i-k_e\), so that \(R_i=g_iC_i\) and \(\delta R_i=k_cC_i\delta I_i+g_i\delta C_i\). The linearized cluster equation is

\[
(1-\Delta t\,g_i)\,\delta C_i-\Delta t\,k_cC_i\,\delta I_i=-G_i,
\]

which gives

\[
\delta C_i=\frac{-G_i+\Delta t\,k_cC_i\,\delta I_i}{1-\Delta t\,g_i}.
\]

The linearized free equation is

\[
h_i\delta I_i+\Delta t\,\delta A_i+h_i\Delta t(k_cC_i\delta I_i+g_i\delta C_i)=-F_i .
\]

Inserting \(\delta C_i\) multiplies \(h_i\Delta t\,k_cC_i\,\delta I_i\) by

\[
1+\frac{\Delta t\,g_i}{1-\Delta t\,g_i}=\frac{1}{1-\Delta t\,g_i}.
\]

The remaining system is

\[
\left[h_i+\frac{h_i\Delta t\,k_cC_i}{1-\Delta t\,g_i}\right]\delta I_i+\Delta t\,\delta A_i
=-F_i+\frac{h_i\Delta t\,g_iG_i}{1-\Delta t\,g_i}.
\]

Since \(\delta A_i\) couples only neighbouring cells, this system is tridiagonal and its cost is proportional to \(n\). One time step runs as follows:

1. Start from the old \(I\) and \(C\).
2. Evaluate the residuals, solve for \(\delta I\), recover \(\delta C\), and update both.
3. Repeat until both corrections are small.
4. Add \(\Delta t\,J_s\), evaluated with the final \(I_1\), to the loss.

## Why the ledger closes, and when concentrations stay positive

Form \(E=\sum_i(F_i+h_iG_i)\). The rates cancel cell by cell and the interior fluxes cancel in pairs, leaving

\[
E=\sum_i h_i(I_i-I_i^{old}+C_i-C_i^{old})+\Delta t\,J_s .
\]

This expression is linear in the unknowns apart from a constant. A Newton correction is chosen so that the linearized change of \(E\) is \(-E\). For such an expression the linearized change is the full change, so \(E=0\) after the first iteration and after each later one. This holds for any mesh and step for which the linear system can be solved, up to rounding.

Positivity needs more. A converged cluster equation reads \(C_i=C_i^{old}/(1-\Delta t\,g_i)\), so \(C_i\) stays non-negative if \(\Delta t\,g_i<1\). With \(C_i\ge0\), write the free equation with all loss terms on the left. Its matrix has a positive diagonal, non-positive off-diagonal entries and diagonal dominance, while the right side contains only the old concentration, emission and supply from \(I^*\), all non-negative. Its inverse has no negative entries, so \(I\) is non-negative too.

The condition refers to \(g\) at the new time, so it must be checked after each step. The implicit equations are quadratic and also have a root with \(C<0\) and \(\Delta t\,g>1\). Newton's method can reach that root with a large step even when the old state has \(I\le I_{ss}\). Take one cell with unit constants, \(I^*=0\), \(I^{old}=1\), \(C^{old}=10\) and \(\Delta t=100\). The ledger gives \(C=11-101I\) and the cluster equation gives \(C(101-100I)=10\). The roots are \(I=0.108\), \(C=0.11\) and \(I=1.011\), \(C=-91\), and the iteration from the old state converges to the second. In the silicon example below, a single step of 30 s from the state at 100 s stays on the physical root, while a step of 100 s gives negative \(C\). A step that ends with negative \(C\) must be repeated with a smaller \(\Delta t\).

## A second exact balance

Let \(N=I+C\), with initial value \(N_0\). Multiply \(N_t=DI_{xx}\) by \(x+\ell\) and integrate by parts:

\[
\begin{aligned}
\frac{d}{dt}\int_0^L(x+\ell)N\,dx
&=\left[(x+\ell)DI_x\right]_0^L-D[I(L)-I(0)]\\
&=-\ell D I_x(0)-D[I(L)-I(0)].
\end{aligned}
\]

The surface condition gives \(\ell D I_x(0)=\ell k_s[I(0)-I^*]=D[I(0)-I^*]\). The terms in \(I(0)\) cancel, so the right side is \(-D[I(L)-I^*]\). After complete dissolution \(N=I^*\), and integration over time yields the deep exposure

\[
U=\int_0^\infty[I(L,t)-I^*]\,dt=\frac1D\int_0^L(x+\ell)(N_0-I^*)\,dx .
\]

Neither \(k_c\), \(k_e\) nor the initial division between free and clustered atoms enters. In this model, clusters decide when the exposure is delivered, not how much is delivered.

The scheme inherits this law. Multiplying the outflows by \(x_i+\ell\) and summing gives

\[
\begin{aligned}
\sum_i(x_i+\ell)A_i
&=(x_1+\ell)J_s-\sum_{i=1}^{n-1}(x_{i+1}-x_i)J_{i+1/2}\\
&=D(I_1-I^*)-D(I_1-I_n)=D(I_n-I^*),
\end{aligned}
\]

because \(x_1=h_1/2\). Agreement with the exposure law therefore does not certify the time step either.

## A silicon anneal

The example is an 800 °C anneal after a non-amorphizing silicon implant, with one excess interstitial per implanted ion. All parameters are rough, rounded values:

- \(D=2\times10^{-7}\) cm²/s and \(k_s=0.2\) cm/s, hence \(\ell=10\) nm;
- \(I^*=6\times10^9\) cm⁻³ and \(I_{ss}=10^{13}\) cm⁻³, a ratio of 1667;
- \(a=0.5\) nm, hence \(k_c=1.2566\times10^{-13}\) cm³/s and \(k_e=1.2566\) s⁻¹;
- a Gaussian dose of \(5\times10^{13}\) cm⁻² at depth 80 nm with straggle 30 nm, 1 % of it initially free, and \(L=400\) nm.

The part of the Gaussian inside the silicon is \(4.981\times10^{13}\) cm⁻².

Two scales guide the discretization. For a small departure \(u=I-I_{ss}\) at fixed \(C\), steady diffusion obeys \(Du''=k_cCu\). Departures decay over \((4\pi aC)^{-1/2}\), which is 4.89 nm at the peak, \(C=6.65\times10^{18}\) cm⁻³. The finest mesh has 800 cells of 0.5 nm. Initially the peak free concentration is about \(6.6\times10^{16}\) cm⁻³, so \(g\approx8\times10^3\) s⁻¹, and steps below about 0.1 ms satisfy \(\Delta t\,g<1\) as long as \(I\) stays below this initial peak. The steps start at \(10^{-8}\) s and grow by 5 % each, up to 0.25 s.

In the first millisecond the free dose falls from \(4.98\times10^{11}\) to \(8.9\times10^8\) cm⁻². Only \(6.1\times10^9\) cm⁻² leaves through the surface; clusters take nearly all the rest. At 100 s the ledger, in cm⁻², is

\[
0.00036\times10^{12}+21.424\times10^{12}+28.384\times10^{12}=49.808\times10^{12}.
\]

The largest relative ledger error in three runs of different fineness is \(1.1\times10^{-15}\). Tallying the old-time flux instead spoils the final balance by 0.273 % of the initial dose.

Successive 50 s intervals lose 16.9, 11.5, 9.7 and \(8.2\times10^{12}\) cm⁻². A sharp-front approximation explains the slowing. Suppose clusters are gone above depth \(x_f\), untouched below it, and hold \(I=I_{ss}\) at the front. Steady flux \(J\) requires \(I_{ss}-I(0)=Jx_f/D\) and \(I(0)-I^*=J\ell/D\). Adding these and neglecting \(I^*\) against \(I_{ss}\) gives \(J=DI_{ss}/(x_f+\ell)\), which falls as the front recedes. Since \(J=N_0(x_f)\,dx_f/dt\),

\[
t=\frac{1}{DI_{ss}}\int_0^{x_f}(x+\ell)N_0\,dx .
\]

Half the dose lies above 80.1 nm, which gives 83.0 s; the full calculation gives 83.8 s. The steady flux is justified because diffusion across this depth takes about \(x_f^2/D\approx0.3\) ms. The approximation needs a capture length much shorter than \(x_f+\ell\), and so fails for dilute clusters.

## Evidence of accuracy

Because the balances hold by construction, accuracy was tested in other ways:

- **Pure diffusion.** An exact eigenmode on 100 nm was followed for one decay time. Going from 10 to 20 cells, with the known time-stepping error removed, divided the error by 4.000. Going from 20 to 40 steps on 200 cells divided it by 1.979. The scheme is second order in space and first order in time.
- **Pure exchange.** In a closed uniform box \(I=N-C\), so \(C_t=k_cC(K-C)\) with \(K=N-I_{ss}\), the logistic equation. For \(N=3I_{ss}\), \(C(0)=K/2\) and \(t=1.5/(k_cK)\), the relative error was \(7.06\times10^{-4}\) with 100 steps and \(3.53\times10^{-4}\) with 200.
- **The full problem.** Node-centred differences with an adaptive time integrator gave \(2.1424\times10^{13}\) cm⁻² clustered at 100 s, equal to the scheme's value to the printed digits. The last digit is not converged: further refinement lowers the value by about \(0.0001\times10^{13}\) cm⁻².
- **Refinement.** The last joint halving of cell width and maximum time step moved the half-dissolution time by −0.006 s.

The warning of the two-cell example also survives at full size. One Newton iteration with a \(10^{-5}\) s step on an irregular mesh left no printed ledger error, yet the cluster equation was violated by 0.075 of the largest cluster change.

## Exposure and its limits

The scheme gives \(U=2.250\times10^{15}\) s/cm³, as does the integral over the initial profile. Dividing by \(I_{ss}\) gives an effective duration of 225 s. Halving \(I_{ss}\) at fixed \(k_c\), and starting with 5 % free, leaves \(U\) unchanged to the printed digits but moves the half-time to 167.7 s, twice the earlier value.

Consider a dilute boron marker below the implant whose diffusivity is proportional to \(I/I^*\), with the rough equilibrium value \(D_B=4\times10^{-17}\) cm²/s. Over the 350 s anneal its rms spread is

\[
\sqrt{2D_B\,(U/I^*+350\ \mathrm{s})}\approx55\ \mathrm{nm},
\]

since \(U/I^*=3.75\times10^5\) s. Without excess interstitials it would be 1.7 nm.

Dissolution in minutes and boron motion of tens of nanometres are the right order for such implants near 800 °C. Separate values of \(D\) and \(I^*\) are much less certain than their product, which is what enters \(U/I^*\) at fixed \(\ell\). The length \(\ell=D/k_s\) is itself uncertain; raising it from 10 to 100 nm doubles \(U/I^*\). Real clusters have a distribution of sizes, so \(I_{ss}\) drifts during the anneal; a factor of two in it changes the time by a factor of two. A temperature 10 K higher, with a rough activation energy of 3.7 eV for \(DI_{ss}\), speeds dissolution by a factor of 1.45.

The closed deep boundary also affects the marker. Suppose carbon at a rough concentration \(P=10^{16}\) cm⁻³ traps one interstitial per atom irreversibly, and is saturated down to a distance \(X\) from a source at \(I_{ss}\). Then \(P\,dX/dt=DI_{ss}/X\), so \(X^2=2DI_{ss}t/P\), and the trapped dose is \(PX=\sqrt{2DI_{ss}Pt}\). After 225 s this is 6 % of the initial dose.

Its effect on exposure is larger. If a dose \(Q_L\) escapes through \(x=L\), the boundary term in the second balance reduces \(U\) by \((L+\ell)Q_L/D\). For 6 % escaping at 400 nm the reduction is about a quarter, and the marker's spread there falls by some 15 %. This is a high-side estimate, because it holds the trap boundary at \(I_{ss}\).

Without traps, diffusion into a deep wafer whose boundary is held at \(I_{ss}\) takes up \(2I_{ss}\sqrt{Dt/\pi}\), which after 225 s is 0.15 % of the dose. Vacancies flowing in from the surface also remove interstitials. If vacancies and interstitials have equal equilibrium products of diffusivity and concentration, and equal surface lengths \(\ell\), the ratio of this inflow to the interstitial loss is about \(I^*/I_{ss}\), or 0.06 %, when the vacancies cross the depleted layer and are absorbed at the clusters. If they recombine close to the surface instead, the ratio rises toward \(I^*/I(0)\), about 0.5 %. Dopant–interstitial clusters, charge-state effects and lateral diffusion are outside the model and are not sized here. The complete dose ledger and refinement values are in the numerical output below.

## Numbers as computed

```
temperature: 1073.15 K
free diffusivity D: 2.0e-07 cm^2/s; surface velocity: 0.20 cm/s
I_star: 6.0e+09 cm^-3; I_ss: 1.0e+13 cm^-3; ratio: 1667
capture radius: 0.50 nm; surface length ell: 10.0 nm
capture coefficient: 1.2566e-13 cm^3/s; emission: 1.2566 1/s
Gaussian dose: 5.0e+13 cm^-2; depth, straggle: 80, 30 nm
domain: 400 nm; initially free: 1.0 %
initial dose inside domain: 4.980848e+13 cm^-2
peak concentration: 6.649e+18 cm^-3
capture length at peak: 4.89 nm
time (s) | free | clustered | lost | sum (cm^-2), finest run
   0.000 | 4.9809e+11 | 4.9310e+13 | 0.0000e+00 | 4.980848e+13
   0.001 | 8.9223e+08 | 4.9801e+13 | 6.1015e+09 | 4.980848e+13
  50.000 | 3.7019e+08 | 3.2951e+13 | 1.6858e+13 | 4.980848e+13
 100.000 | 3.6152e+08 | 2.1424e+13 | 2.8384e+13 | 4.980848e+13
 150.000 | 3.5334e+08 | 1.1748e+13 | 3.8060e+13 | 4.980848e+13
 200.000 | 3.3962e+08 | 3.5310e+12 | 4.6277e+13 | 4.980848e+13
 250.000 | 2.4000e+05 | 1.5056e+00 | 4.9808e+13 | 4.980848e+13
 350.000 | 2.4000e+05 | 5.5388e-48 | 4.9808e+13 | 4.980848e+13
largest relative ledger error, all three runs: 1.1e-15
ledger error with old-time flux tally: 0.273 %
smallest positivity factor 1-dt*g: 1.000
one-iteration trial, dt 1e-05 s: ledger error 0.0e+00
one-iteration trial: cluster residual / cluster change 0.075
eigenmode error ratio, mesh halved: 4.000
eigenmode error ratio, time step halved: 1.979
logistic relative errors, 100 and 200 steps: 7.06e-04, 3.53e-04
cells 200, dt_max 1.00 s, growth 1.20: half-time 83.858 s
cells 400, dt_max 0.50 s, growth 1.10: half-time 83.846 s
cells 800, dt_max 0.25 s, growth 1.05: half-time 83.841 s
half-time shift at last refinement: -0.006 s
sharp-front half-time: 83.003 s; front depth: 80.14 nm
deep free concentration at 100 s / I_ss: 0.99999
clustered at 100 s, independent solver: 2.1424e+13 cm^-2
independent solver ledger error: 0.0003 %
independent solver moment-law ratio: 1.00000
deep exposure, scheme: 2.24993e+15 s/cm^3
deep exposure, initial-profile law: 2.24993e+15 s/cm^3
effective duration exposure/I_ss: 224.99 s
I_ss halved, 5 % initially free: exposure 2.24993e+15 s/cm^3
I_ss halved, 5 % initially free: half-time 167.72 s
rough boron diffusivity: 4.0e-17 cm^2/s
deep boron marker rms spread: 54.8 nm
same marker without excess interstitials: 1.67 nm
neglected carbon traps (1e+16 cm^-3): 6.02 % of dose
neglected deep-wafer filling: 0.152 % of dose
neglected vacancy inflow, upper estimate: 0.060 % of loss
10 K hotter, 3.7 eV: dissolution rate times 1.447
```
